# Dipolar Coupling and Van Vleck Powder Second Moments, Derived Twice: a numerical check

```python
"""
Result under test: powder second moment of the resonance line of spins I,
  M2 = (3/5)  gI^4 hbar^2 I(I+1)      sum_k r^-6   (like spins)
     + (4/15) gI^2 gS^2 hbar^2 S(S+1) sum_s r^-6   (unlike spins),
in (rad/s)^2, Gaussian units. gI, gS: gyromagnetic ratios; r: distances from
one spin I. The secular dipolar coupling is used; theta is the angle between
the pair vector and the field. Cluster tests use hbar = 1 and lengths of order 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def spin_matrices(s):
    m = s - np.arange(int(round(2 * s)) + 1)
    plus = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


def spin_operators(spins):
    dims = [int(round(2 * s)) + 1 for s in spins]
    result = []
    for k, s in enumerate(spins):
        left = np.eye(int(np.prod(dims[:k])))
        right = np.eye(int(np.prod(dims[k + 1:])))
        result.append([np.kron(np.kron(left, op), right)
                       for op in spin_matrices(s)])
    return result


def dot(A, B):
    return sum(a @ b for a, b in zip(A, B))


def comm(A, B):
    return A @ B - B @ A


def full_dipolar(A, B, vec):
    r = np.linalg.norm(vec)
    n = vec / r
    An = sum(c * a for c, a in zip(n, A))
    Bn = sum(c * b for c, b in zip(n, B))
    return (dot(A, B) - 3 * An @ Bn) / r**3


def geometry_factor(vec, field):
    r = np.linalg.norm(vec)
    return (1 - 3 * (vec @ field / r)**2) / r**3


def secular(A, B, factor, like):
    if like:
        return factor * (3 * A[2] @ B[2] - dot(A, B)) / 2
    return factor * A[2] @ B[2]


# Directions and weights that integrate polynomials of degree 4 on the sphere
nodes, node_weights = np.polynomial.legendre.leggauss(3)
directions, weights = [], []
for c, w in zip(nodes, node_weights):
    for phi in 2 * np.pi * np.arange(5) / 5:
        s = np.sqrt(1 - c * c)
        directions.append(np.array([s * np.cos(phi), s * np.sin(phi), c]))
        weights.append(w / 10)
directions, weights = np.array(directions), np.array(weights)

# --- Rank-2 tensor operators and the scalar product -----------------------
A, B = spin_operators([1, 1.5])
Ap, Bp = A[0] + 1j * A[1], B[0] + 1j * B[1]
Am, Bm = Ap.conj().T, Bp.conj().T
T = {0: (3 * A[2] @ B[2] - dot(A, B)) / np.sqrt(6),
     1: -(A[2] @ Bp + Ap @ B[2]) / 2, -1: (A[2] @ Bm + Am @ B[2]) / 2,
     2: Ap @ Bp / 2, -2: Am @ Bm / 2}
for q in T:
    assert np.allclose(comm(A[2] + B[2], T[q]), q * T[q])
    for step, ladder in ((1, Ap + Bp), (-1, Am + Bm)):
        target = np.sqrt(6 - q * (q + step)) * T.get(q + step, 0 * T[0])
        assert np.allclose(comm(ladder, T[q]), target)


def racah_harmonics(n):
    e = n[0] + 1j * n[1]
    return {0: (3 * n[2]**2 - 1) / 2,
            1: -np.sqrt(1.5) * n[2] * e, -1: np.sqrt(1.5) * n[2] * e.conjugate(),
            2: np.sqrt(3 / 8) * e**2, -2: np.sqrt(3 / 8) * e.conjugate()**2}


tensor_error = 0.0
for n in directions:
    C = racah_harmonics(n)
    scalar = -np.sqrt(6) * sum((-1)**q * C[-q] * T[q] for q in T)
    tensor_error = max(tensor_error, abs(scalar - full_dipolar(A, B, n)).max())
assert tensor_error < 1e-12
mean_C2 = {q: sum(w * abs(racah_harmonics(n)[q])**2
                  for n, w in zip(directions, weights)) for q in T}
assert all(abs(v - 0.2) < 1e-12 for v in mean_C2.values())

# --- Truncation: average of the full coupling over precession phases ------
z_axis = np.array([0.0, 0.0, 1.0])
pair_vec = np.array([0.7, -0.4, 0.9])
H_pair = full_dipolar(A, B, pair_vec)
phases = 2 * np.pi * np.arange(8) / 8
a_z, b_z = np.diag(A[2]).real, np.diag(B[2]).real


def rotated(pa, pb):
    u = np.exp(1j * (pa * a_z + pb * b_z))
    return u[:, None] * H_pair * u.conj()[None, :]


common = sum(rotated(p, p) for p in phases) / 8
separate = sum(rotated(p, q) for p in phases for q in phases) / 64
factor = geometry_factor(pair_vec, z_axis)
assert np.allclose(common, secular(A, B, factor, True))
assert np.allclose(separate, secular(A, B, factor, False))

# --- Second moments of clusters from their transition frequencies ---------
sites = np.array([[0, 0, 0], [1.1, 0.2, 0.3], [-0.3, 1.2, 0.5], [0.4, -0.5, 1.3]])


def predicted(spins, gam, n_res, field=None):
    """Formula for the first n_res spins; field None means a powder."""
    total = 0.0
    for j in range(n_res):
        for k in range(len(spins)):
            if k == j:
                continue
            vec = sites[k] - sites[j]
            like = k < n_res
            if field is None:
                geo = np.linalg.norm(vec)**-6
                pre = 3 / 5 if like else 4 / 15
            else:
                geo = geometry_factor(vec, field)**2
                pre = 3 / 4 if like else 1 / 3
            total += pre * (gam[j] * gam[k])**2 * spins[k] * (spins[k] + 1) * geo
    return total / n_res


def line_moments(spins, gam, n_res, field, flip_flop=True):
    """First and second moment of the line from diagonalization."""
    ops = spin_operators(spins)
    H = 0
    for j in range(len(spins)):
        for k in range(j):
            like = (j < n_res) == (k < n_res)
            f = gam[j] * gam[k] * geometry_factor(sites[j] - sites[k], field)
            H = H + secular(ops[j], ops[k], f, like and flip_flop)
    E, V = np.linalg.eigh(H)
    raising = sum(ops[j][0] + 1j * ops[j][1] for j in range(n_res))
    strength = abs(V.conj().T @ raising @ V)**2
    freq = E[:, None] - E[None, :]
    norm = strength.sum()
    return (strength * freq).sum() / norm, (strength * freq**2).sum() / norm


def powder_moment(spins, gam, n_res, flip_flop=True):
    total = 0.0
    for n, w in zip(directions, weights):
        first, second = line_moments(spins, gam, n_res, n, flip_flop)
        assert abs(first) < 1e-10
        total += w * second
    return total


mixed_spins, mixed_gam = [1, 1, 1.5, 1.5], [1, 1, 0.4, 0.4]
for n in directions[:4]:
    assert np.isclose(line_moments(mixed_spins, mixed_gam, 2, n)[1],
                      predicted(mixed_spins, mixed_gam, 2, n), rtol=1e-9)
mixed_numeric = powder_moment(mixed_spins, mixed_gam, 2)
mixed_formula = predicted(mixed_spins, mixed_gam, 2)
assert np.isclose(mixed_numeric, mixed_formula, rtol=1e-9)
for s in (0.5, 1, 1.5):
    assert np.isclose(powder_moment([s] * 3, [1] * 3, 3),
                      predicted([s] * 3, [1] * 3, 3), rtol=1e-9)

# Prefactors extracted from one pair of spins 1/2
r6 = np.linalg.norm(sites[1] - sites[0])**6
scale = r6 / 0.75
pre_like = scale * powder_moment([0.5, 0.5], [1, 1], 2)
pre_unlike = scale * powder_moment([0.5, 0.5], [1, 1], 1)
pre_no_flip = scale * powder_moment([0.5, 0.5], [1, 1], 2, flip_flop=False)
assert abs(pre_like - 3 / 5) < 1e-10
assert abs(pre_unlike - 4 / 15) < 1e-10
assert abs(pre_no_flip - pre_unlike) < 1e-10

# Same commutator expression with the untruncated coupling
P, Q = spin_operators([0.5, 0.5])


def untruncated_prefactor(Ix):
    total = 0.0
    for n, w in zip(directions, weights):
        K = comm(full_dipolar(P, Q, n), Ix)
        total -= w * np.trace(K @ K).real / np.trace(Ix @ Ix).real
    return total / 0.75


full_like = untruncated_prefactor(P[0] + Q[0])
full_unlike = untruncated_prefactor(P[0])
assert abs(full_like - 2) < 1e-10 and abs(full_unlike - 4 / 3) < 1e-10
assert abs(full_like / pre_like - 10 / 3) < 1e-9
assert abs(full_unlike / pre_unlike - 5) < 1e-9

# --- Full Hamiltonian in a high field: main line and satellites -----------
hf_spins, hf_gam, n_res = [0.5, 0.5, 0.5, 1], [1, 1, 1, 0.37], 3
ops = spin_operators(hf_spins)
H_dip = 0
for j in range(4):
    for k in range(j):
        H_dip = H_dip + hf_gam[j] * hf_gam[k] * full_dipolar(
            ops[j], ops[k], sites[j] - sites[k])
larmor = 2.0e4
E, V = np.linalg.eigh(H_dip + larmor * sum(g * o[2] for g, o in zip(hf_gam, ops)))
Ix = sum(ops[j][0] for j in range(n_res))
strength = abs(V.conj().T @ Ix @ V)**2
offset = E[:, None] - E[None, :] - larmor
main = abs(offset) < 0.1 * larmor
hf_numeric = (strength * offset**2)[main].sum() / strength[main].sum()
hf_formula = predicted(hf_spins, hf_gam, n_res, z_axis)
assert np.isclose(hf_numeric, hf_formula, rtol=1e-3)  # corrections ~ 1/larmor^2
positive = offset > -larmor + 0.1 * larmor
satellites = positive & ~main
sat_intensity = strength[satellites].sum() / strength[main].sum()
sat_moment = (strength * offset**2)[satellites].sum() / strength[main].sum()
assert sat_intensity < 1e-6 and sat_moment > 0.1 * hf_formula

# --- Lattice sums for a simple cubic lattice and its body centres ---------
R = 25.0
grid = np.arange(-26, 27)
cube = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T.astype(float)
tail = 4 * np.pi / (3 * R**3)


def shell_points(shift):
    pts = cube + shift
    d2 = (pts**2).sum(axis=1)
    keep = (d2 > 1e-9) & (d2 <= R * R)
    return pts[keep], d2[keep]


def oriented_sum(points, field):
    pts, d2 = points
    cos2 = (pts @ field)**2 / d2
    return ((1 - 3 * cos2)**2 / d2**3).sum() + 0.8 * tail


def theta_sum(shift):
    k = np.arange(-12, 13)

    def integrand(t):
        if t < 1:
            th = np.sqrt(np.pi / t) * (np.cos(2 * np.pi * k * shift)
                                       * np.exp(-np.pi**2 * k**2 / t)).sum()
        else:
            th = np.exp(-t * (k + shift)**2).sum()
        return t * t * (th**3 - (1.0 if shift == 0 else 0.0)) / 2
    return quad(integrand, 0, 1)[0] + quad(integrand, 1, 80, limit=200)[0]


like_pts, unlike_pts = shell_points(0.0), shell_points(0.5)
sum_like = (like_pts[1]**-3).sum() + tail
sum_unlike = (unlike_pts[1]**-3).sum() + tail
assert np.isclose(sum_like, theta_sum(0.0), rtol=1e-5)
assert np.isclose(sum_unlike, theta_sum(0.5), rtol=1e-5)

# --- Worked example in Gaussian units -------------------------------------
hbar = const.hbar * 1e7                                            # erg s
gamma_I = const.physical_constants['proton gyromag. ratio'][0] * 1e-4
spin_I, spin_S, gamma_ratio, a = 0.5, 1.5, 0.25, 3.0e-8            # a in cm
gamma_S = gamma_ratio * gamma_I
coupling = gamma_I**2 * hbar / a**3                                # rad/s
coupling_SI = (const.mu_0 / (4 * np.pi) * (gamma_I * 1e4)**2
               * const.hbar / (a * 1e-2)**3)
assert np.isclose(coupling, coupling_SI, rtol=1e-7)
M2_like = 3 / 5 * gamma_I**4 * hbar**2 * spin_I * (spin_I + 1) * sum_like / a**6
M2_unlike = (4 / 15 * (gamma_I * gamma_S * hbar)**2 * spin_S * (spin_S + 1)
             * sum_unlike / a**6)
M2 = M2_like + M2_unlike


def oriented_M2(field):
    s1, s2 = oriented_sum(like_pts, field), oriented_sum(unlike_pts, field)
    value = coupling**2 * (3 / 4 * spin_I * (spin_I + 1) * s1
                           + gamma_ratio**2 / 3 * spin_S * (spin_S + 1) * s2)
    return s1, s2, value


average = sum(w * oriented_M2(n)[2] for n, w in zip(directions, weights))
assert np.isclose(average, M2, rtol=1e-5)


def rms_kHz(moment):
    return np.sqrt(moment) / (2 * np.pi * 1e3)


B0 = 1.0e4
omega_I, omega_S = gamma_I * B0, gamma_S * B0
assert omega_I - omega_S > 100 * np.sqrt(M2)

print(f"largest error of rank-2 scalar product: {tensor_error:.1e}")
print(f"orientation average of |C2_0|^2: {mean_C2[0]:.6f}")
print(f"powder prefactor, like pair, diagonalized: {pre_like:.6f}")
print(f"powder prefactor, unlike pair, diagonalized: {pre_unlike:.6f}")
print(f"ratio like/unlike: {pre_like / pre_unlike:.6f}")
print(f"like pair with flip-flops deleted: {pre_no_flip:.6f}")
print(f"untruncated prefactor, like: {full_like:.6f}")
print(f"untruncated prefactor, unlike: {full_unlike:.6f}")
print(f"mixed cluster (two I=1, two S=3/2), powder M2, diagonalized: {mixed_numeric:.8f}")
print(f"mixed cluster, powder M2, formula: {mixed_formula:.8f}")
print("high-field cluster: three I=1/2, one S=1, model units")
print(f"  Larmor frequency of I: {larmor:.0f}")
print(f"  main-line M2, full Hamiltonian: {hf_numeric:.6f}")
print(f"  main-line M2, secular formula: {hf_formula:.6f}")
print(f"  I_x satellites well above zero frequency, intensity / main intensity: {sat_intensity:.2e}")
print(f"  I_x satellites well above zero frequency, contribution to M2 if included: {sat_moment:.4f}")
print("model crystal")
print(f"  spin I: {spin_I}, spin S: {spin_S}, gamma_S/gamma_I: {gamma_ratio}")
print(f"  lattice constant a: {a * 1e8:.1f} angstrom")
print(f"  gamma_I: {gamma_I:.2f} rad/(s G)")
print(f"  hbar: {hbar:.6e} erg s")
print(f"  gamma_I^2 hbar/a^3: {coupling:.5e} rad/s")
print(f"  like lattice sum of (a/r)^6: {sum_like:.4f}")
print(f"  unlike lattice sum of (a/r)^6: {sum_unlike:.4f}")
print(f"  nearest-neighbour share, like: {6 / sum_like:.4f}")
print(f"  nearest-neighbour share, unlike: {8 / 0.75**3 / sum_unlike:.4f}")
print(f"  powder M2, like part: {M2_like:.4e} (rad/s)^2")
print(f"  powder M2, unlike part: {M2_unlike:.4e} (rad/s)^2")
print(f"  powder M2, total: {M2:.4e} (rad/s)^2")
print(f"  unlike share of M2: {M2_unlike / M2:.4f}")
print(f"  powder M2, total, in field units: {M2 / gamma_I**2:.4f} G^2")
print(f"  powder rms width: {rms_kHz(M2):.3f} kHz")
for name, vec in (("[001]", [0, 0, 1]), ("[110]", [1, 1, 0]), ("[111]", [1, 1, 1])):
    unit = np.array(vec) / np.linalg.norm(vec)
    s1, s2, value = oriented_M2(unit)
    print(f"  B along {name}: like sum with (1-3cos^2)^2 {s1:.4f}, unlike {s2:.4f}")
    print(f"    M2 {value:.4e} (rad/s)^2, rms width {rms_kHz(value):.3f} kHz")
print(f"  M2 averaged over field directions: {average:.4e} (rad/s)^2")
print(f"  field B: {B0:.0f} G")
print(f"  Larmor frequency of I: {omega_I:.4e} rad/s")
print(f"  Larmor difference I-S / rms width: {(omega_I - omega_S) / np.sqrt(M2):.0f}")
print("no test failed")
```

Running it gives:

```
largest error of rank-2 scalar product: 1.6e-15
orientation average of |C2_0|^2: 0.200000
powder prefactor, like pair, diagonalized: 0.600000
powder prefactor, unlike pair, diagonalized: 0.266667
ratio like/unlike: 2.250000
like pair with flip-flops deleted: 0.266667
untruncated prefactor, like: 2.000000
untruncated prefactor, unlike: 1.333333
mixed cluster (two I=1, two S=3/2), powder M2, diagonalized: 0.53482402
mixed cluster, powder M2, formula: 0.53482402
high-field cluster: three I=1/2, one S=1, model units
  Larmor frequency of I: 20000
  main-line M2, full Hamiltonian: 0.142177
  main-line M2, secular formula: 0.142177
  I_x satellites well above zero frequency, intensity / main intensity: 4.53e-10
  I_x satellites well above zero frequency, contribution to M2 if included: 0.0886
model crystal
  spin I: 0.5, spin S: 1.5, gamma_S/gamma_I: 0.25
  lattice constant a: 3.0 angstrom
  gamma_I: 26752.22 rad/(s G)
  hbar: 1.054572e-27 erg s
  gamma_I^2 hbar/a^3: 2.79532e+04 rad/s
  like lattice sum of (a/r)^6: 8.4019
  unlike lattice sum of (a/r)^6: 20.6438
  nearest-neighbour share, like: 0.7141
  nearest-neighbour share, unlike: 0.9186
  powder M2, like part: 2.9543e+09 (rad/s)^2
  powder M2, unlike part: 1.0082e+09 (rad/s)^2
  powder M2, total: 3.9625e+09 (rad/s)^2
  unlike share of M2: 0.2544
  powder M2, total, in field units: 5.5366 G^2
  powder rms width: 10.019 kHz
  B along [001]: like sum with (1-3cos^2)^2 13.3573, unlike 1.5736
    M2 5.9670e+09 (rad/s)^2, rms width 12.294 kHz
  B along [110]: like sum with (1-3cos^2)^2 5.0626, unlike 20.2504
    M2 3.4614e+09 (rad/s)^2, rms width 9.364 kHz
  B along [111]: like sum with (1-3cos^2)^2 2.2977, unlike 26.4760
    M2 2.6262e+09 (rad/s)^2, rms width 8.156 kHz
  M2 averaged over field directions: 3.9625e+09 (rad/s)^2
  field B: 10000 G
  Larmor frequency of I: 2.6752e+08 rad/s
  Larmor difference I-S / rms width: 3187
no test failed
```
